# Drift of Thermal Averages under Classical Propagation of a Wigner Distribution: verification in Python

```python
"""
Classical propagation of a thermal Wigner function W(q,p), as in LSC-IVR.
Result under test: for H = p^2/(2m) + V(q) the exact thermal averages are
constant, but the classically propagated ones drift when V''' is not zero:
  kinetic energy:  hbar^2 <V'''^2> t^4 / (96 m^3)                  (leading)
  <q^2>:  hbar^2 <5 V'''^2 + q V''' V''''> t^6 / (1440 m^4)        (leading)
Symbols: q position, p momentum, m mass, beta inverse temperature,
lam quartic coefficient in V = q^2/2 + lam q^4 (units m = omega = hbar = 1).
"""
import numpy as np
import sympy as sp
from numpy.polynomial.polynomial import polyval, polyder
from scipy.integrate import simpson

SPACING_Q, SPACING_P = 0.05, 0.08
CELL = SPACING_Q * SPACING_P


def thermal_wigner(coefs, mass, hbar, beta, q_max=4.0):
    """Diagonalize H on a sinc grid; Wigner transform the density matrix."""
    n = int(round(1.5 * q_max / SPACING_Q))
    x = SPACING_Q * np.arange(-n, n + 1)
    diff = np.subtract.outer(np.arange(2 * n + 1), np.arange(2 * n + 1))
    safe = np.where(diff == 0, 1, diff)
    sign = 1.0 - 2.0 * (np.abs(diff) % 2)
    kin = np.where(diff == 0, np.pi**2 / 3, 2.0 * sign / safe**2)
    kin *= hbar**2 / (2 * mass * SPACING_Q**2)
    energy, vec = np.linalg.eigh(kin + np.diag(polyval(x, coefs)))
    pop = np.exp(-beta * (energy - energy[0]))
    pop /= pop.sum()
    rho = (vec * pop) @ vec.T / SPACING_Q
    nq = int(round(q_max / SPACING_Q))
    centre = np.arange(n - nq, n + nq + 1)
    k = np.arange(-n, n + 1)
    a = centre[:, None] + k[None, :]
    b = centre[:, None] - k[None, :]
    inside = (a >= 0) & (a <= 2 * n) & (b >= 0) & (b <= 2 * n)
    pair = rho[np.clip(a, 0, 2 * n), np.clip(b, 0, 2 * n)] * inside
    p = SPACING_P * np.arange(-125, 126)
    wave = 2 * SPACING_Q * k / hbar
    phase = np.outer(wave, p)
    pre = SPACING_Q / (np.pi * hbar)
    w = pre * pair @ np.cos(phase)
    w_p = -pre * (pair * wave) @ np.sin(phase)
    w_ppp = pre * (pair * wave**3) @ np.sin(phase)
    qq, pp = np.meshgrid(x[centre], p, indexing="ij")
    return dict(q=qq, p=pp, w=w, w_p=w_p, w_ppp=w_ppp, x=x,
                density=np.diag(rho).copy(), energy=energy, pop=pop)


CUBE = 2.0 ** (1.0 / 3.0)
OUTER = 1.0 / (2.0 - CUBE)
STAGES = (OUTER, -CUBE * OUTER, OUTER)


def advance(q, p, slope, mass, dt, steps):
    """Fourth-order symplectic propagation, in place."""
    for _ in range(steps):
        for c in STAGES:
            q += (0.5 * c * dt / mass) * p
            p -= (c * dt) * polyval(q, slope)
            q += (0.5 * c * dt / mass) * p


def initial_derivatives(symbol, coefs, mass, order, state):
    """Averages of repeated classical Lie derivatives over W."""
    qs, ps = sp.symbols("q p")
    pot = sum(sp.nsimplify(c) * qs**i for i, c in enumerate(coefs))
    m = sp.nsimplify(mass)
    f = {"q2": qs**2, "p2": ps**2}[symbol]
    out = []
    for _ in range(order):
        f = sp.expand(ps / m * sp.diff(f, qs)
                      - sp.diff(pot, qs) * sp.diff(f, ps))
        values = sp.lambdify((qs, ps), f, "numpy")(state["q"], state["p"])
        out.append(float(np.sum(state["w"] * values) * CELL))
    return np.array(out)


lam, beta = 0.5, 2.0
quartic = np.array([0.0, 0.0, 0.5, 0.0, lam])
sextic = np.array([0.0, 0.0, 0.5, 0.2, 0.1, 0.0, 0.02])
results = []
for coefs, mass, hbar in ((quartic, 1.0, 1.0), (sextic, 1.5, 0.7)):
    st = thermal_wigner(coefs, mass, hbar, beta)
    x, dens = st["x"], st["density"]
    v3, v4 = polyval(x, polyder(coefs, 3)), polyval(x, polyder(coefs, 4))
    mean_v3sq = np.sum(dens * v3**2) * SPACING_Q
    mean_mix = np.sum(dens * (5 * v3**2 + x * v3 * v4)) * SPACING_Q
    fourth = hbar**2 * mean_v3sq / (2 * mass**2)
    sixth = hbar**2 * mean_mix / (2 * mass**4)
    # Initial time derivatives from the definition against the formulas.
    dp = initial_derivatives("p2", coefs, mass, 4, st)
    dq = initial_derivatives("q2", coefs, mass, 6, st)
    assert abs(st["w"].sum() * CELL - 1) < 1e-8
    assert np.all(np.abs(dp[:3]) < 1e-5) and np.all(np.abs(dq[:5]) < 1e-5)
    assert abs(dp[3] / fourth - 1) < 1e-5
    assert abs(dq[5] / sixth - 1) < 1e-4
    # Actual trajectories at short times.
    q, p = st["q"].copy(), st["p"].copy()
    weight = st["w"] * CELL
    t0, x0 = np.sum(weight * p**2) / (2 * mass), np.sum(weight * q**2)
    short = []
    for t in (0.1, 0.2):
        advance(q, p, polyder(coefs), mass, 0.001, 100)
        short.append((t, np.sum(weight * p**2) / (2 * mass) - t0,
                      fourth / (48 * mass) * t**4,
                      np.sum(weight * q**2) - x0, sixth / 720 * t**6))
    ratio_t = [row[1] / row[2] for row in short]
    ratio_q = [row[3] / row[4] for row in short]
    # Remove the leading t^2 correction to each ratio.
    limit_t = (4 * ratio_t[0] - ratio_t[1]) / 3
    limit_q = (4 * ratio_q[0] - ratio_q[1]) / 3
    assert abs(limit_t - 1) < 0.02
    if coefs is quartic:   # the t^6 law is tested on orbits for the quartic only
        assert abs(limit_q - 1) < 0.03
    results.append((st, t0, x0, mean_v3sq, fourth, sixth, short,
                    limit_t, limit_q, dp[3], dq[5]))

(st, kin0, qsq0, mean_v3sq, fourth, sixth, short,
 limit_t, limit_q, direct4, direct6) = results[0]
# Special quartic coefficients against the general ones.
assert abs(6 * lam**2 * qsq0 / (fourth / 48) - 1) < 1e-7
assert abs(2.4 * lam**2 * qsq0 / (sixth / 720) - 1) < 1e-7

# Classical rate of change of W against the quantum (Moyal) term.
w, qg, pg = st["w"], st["q"], st["p"]
w_q = (w[:-4] - 8 * w[1:-3] + 8 * w[3:-1] - w[4:]) / (12 * SPACING_Q)
stream = -pg[2:-2] * w_q + polyval(qg, polyder(quartic))[2:-2] * st["w_p"][2:-2]
source = lam * qg * st["w_ppp"]
assert np.max(np.abs(stream - source[2:-2])) < 1e-3 * np.max(np.abs(source))
iq, ip = 80 + 10, 125 + 10

# Long propagation, with a classical Boltzmann control on the same orbits.
weight = w * CELL
energy_grid = pg**2 / 2 + polyval(qg, quartic)
boltz = np.exp(-beta * energy_grid)
boltz /= boltz.sum()
q, p = qg.copy(), pg.copy()
log = []
for step in range(401):
    if step:
        advance(q, p, polyder(quartic), 1.0, 0.01, 5)
    qq = q * q
    log.append((0.05 * step, np.sum(weight * qq), np.sum(weight * p * p) / 2,
                np.sum(boltz * qq), np.sum(source * qq) * CELL))
log = np.array(log)
mean_h0 = np.sum(weight * energy_grid)
mean_h1 = np.sum(weight * (p**2 / 2 + polyval(q, quartic)))
assert abs(mean_h1 - mean_h0) < 1e-5
# The drift equals the time integral of the non-stationarity of W.
drift2 = log[40, 1] - log[0, 1]
integral2 = simpson(log[:41, 4], x=log[:41, 0])
assert abs(drift2 - integral2) < 1e-5

# Dephased limit: average over each classical energy shell by quadrature.
amp2 = (-1 + np.sqrt(1 + 16 * lam * energy_grid)) / (4 * lam)
norm = np.zeros_like(amp2)
sum_q, sum_t = norm.copy(), norm.copy()
for theta in (np.arange(32) + 0.5) * np.pi / 32:
    shell_q2 = amp2 * np.sin(theta)**2
    stiff = 1 + 2 * lam * (amp2 + shell_q2)
    dwell = 1 / np.sqrt(stiff)
    norm += dwell
    sum_q += dwell * shell_q2
    sum_t += dwell * 0.5 * (amp2 - shell_q2) * stiff
qsq_inf = np.sum(weight * sum_q / norm)
kin_inf = np.sum(weight * sum_t / norm)
shift_q, shift_t = qsq_inf - qsq0, kin_inf - kin0
late = log[log[:, 0] > 14.99]
late_q, late_t = late[:, 1].mean(), late[:, 2].mean()
assert abs(late_q - qsq_inf) < 0.03 * abs(shift_q)
assert abs(late_t - kin_inf) < 0.03 * abs(shift_q)
assert abs(shift_t + shift_q / 6) < 1e-6
control = np.max(np.abs(log[:, 3] - log[0, 3]))
assert control < 0.01 * abs(shift_q)

# Harmonic control: its thermal Wigner function is stationary.
har = thermal_wigner(np.array([0.0, 0.0, 0.5]), 1.0, 1.0, beta, q_max=7.0)
q, p = har["q"].copy(), har["p"].copy()
har_q0 = np.sum(har["w"] * q**2) * CELL
har_t0 = np.sum(har["w"] * p**2) * CELL / 2
advance(q, p, np.array([0.0, 1.0]), 1.0, 0.02, 150)
har_dq = np.sum(har["w"] * q**2) * CELL - har_q0
har_dt = np.sum(har["w"] * p**2) * CELL / 2 - har_t0
assert abs(har_dq) < 1e-6 and abs(har_dt) < 1e-6

print("Reduced units: energy hbar*omega, time 1/omega, q^2 in hbar/(m*omega)")
print(f"lambda = {lam} m^2 omega^3/hbar, beta = {beta} 1/(hbar*omega)")
print(f"lowest levels E0, E1 = {st['energy'][0]:.5f}, {st['energy'][1]:.5f}")
print(f"ground-state population = {st['pop'][0]:.5f}")
print(f"initial <q^2> = {qsq0:.6f}, kinetic energy = {kin0:.6f}")
print(f"mean energy at t=0 and t=20: {mean_h0:.6f}, {mean_h1:.6f}")
print(f"<V'''^2> = {mean_v3sq:.5f} (reduced units)")
print(f"4th derivative of <p^2>: formula {fourth:.5f}, direct {direct4:.5f}")
print(f"6th derivative of <q^2>: formula {sixth:.4f}, direct {direct6:.4f}")
print(f"kinetic drift coefficient of t^4 = {fourth / 48:.6f}")
print(f"<q^2> drift coefficient of t^6 = {sixth / 720:.6f}")
print(f"At q={qg[iq, ip]:.2f}, p={pg[iq, ip]:.2f}: W = {w[iq, ip]:.6f}")
print(f"  classical dW/dt: streaming {stream[iq - 2, ip]:.6f}, "
      f"from V''' term {source[iq, ip]:.6f}")
print("Short times: t, kinetic drift (orbits, law), q^2 drift (orbits, law)")
for row in short:
    print(f"  {row[0]:.1f}  {row[1]:.4e} {row[2]:.4e}  {row[3]:.4e} {row[4]:.4e}")
print(f"orbit/law ratio as t->0: kinetic {limit_t:.4f}, q^2 {limit_q:.4f}")
print("Propagation: t, <q^2>, kinetic energy, Boltzmann control <q^2>")
for t in (0, 0.5, 1, 1.5, 2, 3, 5, 10, 20):
    row = log[int(round(t / 0.05))]
    print(f"  {row[0]:5.2f}  {row[1]:.6f}  {row[2]:.6f}  {row[3]:.6f}")
print(f"<q^2> drift at t=2: orbits {drift2:.6f}, source integral {integral2:.6f}")
print(f"mean over t=15..20: <q^2> {late_q:.6f}, kinetic {late_t:.6f}")
print(f"energy-shell limit: <q^2> {qsq_inf:.6f}, kinetic {kin_inf:.6f}")
print(f"long-time shifts: <q^2> {shift_q:.6f}, kinetic {shift_t:.6f}")
print(f"relative shifts: <q^2> {100 * shift_q / qsq0:.2f} %, "
      f"kinetic {100 * shift_t / kin0:.2f} %")
print(f"largest drift of Boltzmann control <q^2> = {control:.1e}")
print(f"harmonic drift at t=3: <q^2> {har_dq:.1e}, kinetic {har_dt:.1e}")
print(f"sextic test: kinetic orbit/law ratio as t->0 = {results[1][7]:.4f}")
print("PASS")
```

Running it gives the output below. In the propagation row for t = 20 the kinetic energy is about 1e-4 too high, because the phase-space grid samples the late-time average too coarsely; the converged value is 0.4502.

```
Reduced units: energy hbar*omega, time 1/omega, q^2 in hbar/(m*omega)
lambda = 0.5 m^2 omega^3/hbar, beta = 2.0 1/(hbar*omega)
lowest levels E0, E1 = 0.69618, 2.32441
ground-state population = 0.96225
initial <q^2> = 0.324762, kinetic energy = 0.451893
mean energy at t=0 and t=20: 0.759029, 0.759029
<V'''^2> = 46.76567 (reduced units)
4th derivative of <p^2>: formula 23.38284, direct 23.38284
6th derivative of <q^2>: formula 140.2970, direct 140.2970
kinetic drift coefficient of t^4 = 0.487142
<q^2> drift coefficient of t^6 = 0.194857
At q=0.50, p=0.80: W = 0.143920
  classical dW/dt: streaming 0.072849, from V''' term 0.072851
Short times: t, kinetic drift (orbits, law), q^2 drift (orbits, law)
  0.1  4.6716e-05 4.8714e-05  1.9061e-07 1.9486e-07
  0.2  6.5958e-04 7.7943e-04  1.1426e-05 1.2471e-05
orbit/law ratio as t->0: kinetic 0.9966, q^2 0.9988
Propagation: t, <q^2>, kinetic energy, Boltzmann control <q^2>
   0.00  0.324762  0.451893  0.233960
   0.50  0.326569  0.462550  0.233960
   1.00  0.352400  0.435436  0.233960
   1.50  0.349737  0.431260  0.233960
   2.00  0.310078  0.480382  0.233960
   3.00  0.354967  0.426539  0.233960
   5.00  0.337468  0.448768  0.233960
  10.00  0.335027  0.450205  0.233960
  20.00  0.335086  0.450280  0.233961
<q^2> drift at t=2: orbits -0.014684, source integral -0.014684
mean over t=15..20: <q^2> 0.335098, kinetic 0.450173
energy-shell limit: <q^2> 0.335099, kinetic 0.450170
long-time shifts: <q^2> 0.010338, kinetic -0.001723
relative shifts: <q^2> 3.18 %, kinetic -0.38 %
largest drift of Boltzmann control <q^2> = 2.3e-06
harmonic drift at t=3: <q^2> 1.6e-10, kinetic -8.0e-11
sextic test: kinetic orbit/law ratio as t->0 = 0.9988
PASS
```
